# Shooting for the voltage-current curve from Townsend discharge to glow: a program that tests the result

```python
"""Townsend-to-glow voltage-current curve of a plane gap, by shooting.

Result under test: for each current density j one cathode field makes the
ion current vanish at the anode.  The curve V(j) found by marching from the
cathode agrees with an exact first integral of the same model, starts at the
breakdown voltage, and first departs from it as j**2, with a sign set by the
curvature of the ionization coefficient.

Symbols: x distance from cathode (cm), E field magnitude (V/cm),
y electron share of the current, p pressure (Torr), L gap (cm),
alpha = A p exp(-B p/E) ionization coefficient (1/cm), gamma secondary yield,
m ratio of ion to electron mobility, K = j/(eps0 mu_ion) (V^2/cm^3).
The CO2 coefficients are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import expn

EPS0 = const.epsilon_0 / 100.0           # F/cm
A, B = 20.0, 466.0                       # 1/(cm Torr), V/(cm Torr)
GAMMA = 0.01
MU_ION, MU_EL = 250.0, 3.0e5             # mobility times pressure, Torr cm2/(V s)
MU_ION_LOW, BEND = 800.0, 65.0           # ion speed that bends over at high E/p
P, GAP = 1.0, 3.0
M = MU_ION / MU_EL
Y0 = GAMMA / (1 + GAMMA)
LAM = np.log(1 + 1 / GAMMA)
STEPS = 800
MICRO = 1e-6


def lanes(p, gap, j, mobility=MU_ION, bend=np.inf):
    """Rows p, L, j, ion mobility*p, bend field/p; one column per discharge."""
    return np.array(np.broadcast_arrays(p, gap, j, mobility, bend), dtype=float)


def march(cathode_field, case, keep=False):
    """Runge-Kutta integration from cathode to anode, all columns at once."""
    p, gap, j, mobility, bend = case
    h = gap / STEPS
    ap, bp, source = A * p, B * p, j / EPS0
    mu_i, mu_e, bend_field = mobility / p, MU_EL / p, bend * p

    def slopes(y, field):
        field = np.maximum(field, 1.0)   # a collapsed field no longer ionizes
        ion_speed = mu_i * field / np.sqrt(1 + field / bend_field)
        charge = (1 - y) / ion_speed - y / (mu_e * field)
        return ap * np.exp(-bp / field) * y, -source * charge

    field = np.array(cathode_field, dtype=float)
    y = np.full_like(field, Y0)
    history = [(y, field)]
    for _ in range(STEPS):
        a1, b1 = slopes(y, field)
        a2, b2 = slopes(y + h / 2 * a1, field + h / 2 * b1)
        a3, b3 = slopes(y + h / 2 * a2, field + h / 2 * b2)
        a4, b4 = slopes(y + h * a3, field + h * b3)
        y = y + h / 6 * (a1 + 2 * (a2 + a3) + a4)
        field = field + h / 6 * (b1 + 2 * (b2 + b3) + b4)
        if keep:
            history.append((y, field))
    return np.array(history) if keep else y


def shoot(case):
    """Bisect the cathode field to its last bits, then interpolate.

    Rounding of the cathode field is strongly amplified on the way to the
    anode, so both ends of the final bracket are marched and compared.
    """
    low = np.full(case.shape[1], 20.0)
    high = np.full(case.shape[1], 1e5)
    for _ in range(56):
        middle = np.sqrt(low * high)
        too_high = march(middle, case) > 1
        high = np.where(too_high, middle, high)
        low = np.where(too_high, low, middle)
    below = march(low, case, keep=True)
    above = march(high, case, keep=True)
    assert np.all(below[-1, 0] <= 1) and np.all(above[-1, 0] > 1)
    share_width = above[-1, 0] - below[-1, 0]
    v_below = simpson(below[:, 1], dx=1.0 / STEPS, axis=0)
    v_above = simpson(above[:, 1], dx=1.0 / STEPS, axis=0)
    volt_width = abs(v_above / v_below - 1)
    assert np.max(share_width) < 1e-4    # amplified rounding, see above
    assert np.max(volt_width) < 1e-4
    assert np.min(below[:, 1]) > 1.0     # the safety floor was never used
    history = below + (1 - below[-1, 0]) / share_width * (above - below)
    y, field = history[:, 0], history[:, 1]
    voltage = simpson(field, dx=1.0 / STEPS, axis=0) * case[1]
    return voltage, y, field, (np.max(share_width), np.max(volt_width))


def breakdown(p, gap):
    return B * p * gap / np.log(A * p * gap / LAM)


def by_first_integral(j):
    """Voltage and cathode field by quadrature; no marching in x."""
    k = j * P / (EPS0 * MU_ION)
    r_start, r_end = np.log(Y0 * (1 + M)), np.log1p(M)
    edges = np.concatenate([-np.geomspace(-r_start, 1e-7, 36),
                            np.geomspace(1e-7, r_end, 20)])
    nodes, weights = np.polynomial.legendre.leggauss(8)
    half = np.diff(edges) / 2
    r = ((edges[1:] + edges[:-1])[:, None] / 2 + half[:, None] * nodes).ravel()
    w = (half[:, None] * weights).ravel()
    r_all = np.append(r, r_start)

    def g_function(field):
        return A * P * field**2 * expn(3, B * P / field)

    def fields(field_min):
        target = np.log(g_function(field_min) + k * (np.expm1(r_all) - r_all))
        u = np.full_like(r_all, 1e-5)    # u = 1/E, Newton on a convex function
        for _ in range(80):
            e = 1 / u
            g = g_function(e)
            step = (np.log(g) - target) * g / (e**3 * A * P * np.exp(-B * P / e))
            u = u + step
            if np.max(abs(step) / u) < 1e-12:
                break
        return 1 / u

    def length_error(field_min):
        e = fields(field_min)[:-1]
        return np.log(np.sum(w * np.exp(B * P / e)) / (A * P * GAP))

    field_min = brentq(length_error, 15.0, breakdown(P, GAP) / GAP, xtol=1e-9)
    e = fields(field_min)
    volts = np.sum(w * e[:-1] * np.exp(B * P / e[:-1])) / (A * P)
    return volts, e[-1]


def minimum(j, volts):
    """Lowest point from a parabola in ln j through three neighbours."""
    i = int(np.argmin(volts))
    assert 0 < i < len(j) - 1
    shift = np.log(j[i - 1:i + 2] / j[i])
    c2, c1, c0 = np.polyfit(shift, volts[i - 1:i + 2], 2)
    return j[i] * np.exp(-c1 / (2 * c2)), c0 - c1**2 / (4 * c2)


# One batch: the curve, the curve with bent ion speed, and weak currents
currents = 10.0 ** (np.arange(-24, 31) / 12) * MICRO
n = len(currents)
weak_gaps, strengths = (GAP, 1.0), np.array([0.0, 0.002, 0.004])
batch = [lanes(P, GAP, currents), lanes(P, GAP, currents, MU_ION_LOW, BEND)]
for gap in weak_gaps:
    e_b = breakdown(P, gap) / gap
    batch.append(lanes(P, gap, strengths * EPS0 * MU_ION / P * e_b**2 / gap))
all_volts, all_y, all_field, widths = shoot(np.hstack(batch))
volts, bent_volts = all_volts[:n], all_volts[n:2 * n]
field = all_field[:, :n]

# Breakdown voltage and the quadratic departure from it, in two gaps
b = 1 + M
cov = (1 - Y0 * (1 + LAM)) / LAM**2 - (1 - Y0) / (2 * LAM)
var = (1 - Y0**2) / (2 * LAM) - (1 - Y0)**2 / LAM**2
W = 1 / 12 + 2 * b / LAM * cov + (b / LAM)**2 * var
weak_report = []
for i, gap in enumerate(weak_gaps):
    v0, v1, v2 = all_volts[2 * n + 3 * i:2 * n + 3 * i + 3]
    v_b = breakdown(P, gap)
    assert abs(v0 / v_b - 1) < 1e-8
    c1, c2 = (v1 - v0) / strengths[1]**2, (v2 - v0) / strengths[2]**2
    measured = 2 * c1 - c2               # removes the next order in j
    e_b = v_b / gap
    predicted = -0.5 * (B * P / e_b - 2) * v_b * W
    assert abs(measured / predicted - 1) < 0.01
    j_unit = EPS0 * MU_ION / P * e_b**2 / gap / MICRO
    weak_report.append((gap, v_b, measured / j_unit**2, predicted / j_unit**2))
assert weak_report[0][2] < 0 < weak_report[1][2]

# March against first integral, from dark discharge to abnormal glow
comparison = []
for i in (12, 30, 42, 54):
    v_q, e_q = by_first_integral(currents[i])
    assert abs(volts[i] / v_q - 1) < 1e-4    # allows for the marching step
    assert abs(field[0, i] / e_q - 1) < 1e-4
    comparison.append(abs(volts[i] / v_q - 1))

# The minimum of the curve is confirmed by the other method
j_min, v_min = minimum(currents, volts)
v_here = by_first_integral(j_min)[0]
assert abs(v_here / v_min - 1) < 1e-3
assert by_first_integral(j_min / 1.5)[0] > v_here
assert by_first_integral(j_min * 1.5)[0] > v_here
assert v_min < breakdown(P, GAP)
j_bent, v_bent = minimum(currents, bent_volts)

# Only one cathode field fits; a gap that is too short has none
scan = np.geomspace(300, 6000, 25)
anode_share = march(scan, lanes(P, GAP, np.full(25, j_min)))
assert np.all(np.diff(np.log(anode_share)) > 0)
assert np.sum(np.diff(np.sign(anode_share - 1)) != 0) == 1
shortest = LAM / (A * P)
ends = march(np.full(2, 1e5), lanes(P, shortest * np.array([0.95, 1.05]), 0.0))
assert ends[0] < 1 < ends[1]

# Similarity in p L and j/p^2, with j/p as the scaling that must fail
final = lanes(np.array([P, P, 2 * P, 2 * P]),
              np.array([GAP, GAP, GAP / 2, GAP / 2]),
              np.array([j_min, MICRO, 4 * MICRO, 2 * MICRO]))
sim_volts, sim_y, sim_field, _ = shoot(final)
assert abs(sim_volts[1] - sim_volts[2]) < 1e-5
assert abs(sim_volts[1] - sim_volts[3]) > 1.0

# The factor 4 pi of atomic units against 1/eps0 of engineering units
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
j_atomic = const.e * hartree / (const.hbar * bohr**2)        # A/m2
mu_atomic = const.e * bohr**2 / const.hbar                   # m2/(V s)
k_atomic = (hartree / (const.e * bohr))**2 / bohr            # V2/m3
k_au = 4 * np.pi * (j_min * 1e4 / j_atomic) / (MU_ION / P * 1e-4 / mu_atomic)
k_min = j_min * P / (EPS0 * MU_ION)
assert abs(k_au * k_atomic * 1e-6 / k_min - 1) < 1e-6

# Profile at the minimum and size of neglected effects (rough inputs)
x = np.linspace(0, GAP, STEPS + 1)
e, y = sim_field[:, 0], sim_y[:, 0]
potential = cumulative_trapezoid(e, x, initial=0)
gradient = np.gradient(e, x)
alpha = A * P * np.exp(-B * P / e)
low = int(np.argmin(e))
ION_EV, TE_EV, ETA, RECOMB, KAPPA = 13.8, 3.0, 0.01, 1e-7, 1.7e-4
nonlocal_ratio = np.max(ION_EV * abs(gradient) / e**2)
diffusion_ratio = np.max(TE_EV * abs(alpha - gradient / e) / e)
n_el = y[low] * j_min / (const.e * MU_EL / P * e[low])
n_ion = (1 - y[low]) * j_min / (const.e * MU_ION / P * e[low])
recomb_ratio = RECOMB * n_el * n_ion / (alpha[low] * y[low] * j_min / const.e)
heating = j_min * v_min * GAP / (4 * KAPPA)
balance_field = B * P / np.log(A / ETA)
steepest = -np.min(np.gradient(volts, currents)) / 1e6

print(f"pressure {P:.1f} Torr, gap {GAP:.1f} cm, secondary yield {GAMMA}")
print(f"A {A:.0f} 1/(cm Torr), B {B:.0f} V/(cm Torr)")
print(f"mobility*p: ion {MU_ION:.0f}, electron {MU_EL:.0f} Torr cm2/(V s)")
print(f"mobility ratio m {M:.3e}, ln(1+1/gamma) {LAM:.4f}")
print(f"shortest gap with a solution {shortest:.4f} cm")
print(f"pL at Paschen minimum {np.e * LAM / A:.3f} Torr cm")
print(f"pL where first departure changes sign {np.e**2 * LAM / A:.3f} Torr cm")
print(f"variance factor W {W:.5f}")
for gap, v_b, got, want in weak_report:
    print(f"gap {gap:.1f} cm: breakdown {v_b:.2f} V, (V-Vb)/j^2 "
          f"marched {got:.4f}, formula {want:.4f} V/(uA/cm2)^2")
print("j (uA/cm2), V (V), cathode field (V/cm), lowest field (V/cm):")
for i in range(0, n, 6):
    print(f"  {currents[i] / MICRO:9.4f} {volts[i]:9.2f} "
          f"{field[0, i]:9.1f} {np.min(field[:, i]):8.2f}")
print(f"final bracket, largest width: anode electron share {widths[0]:.1e}, "
      f"relative voltage {widths[1]:.1e}")
print(f"largest relative voltage gap between methods {max(comparison):.1e}")
print(f"minimum of curve: {v_min:.2f} V at {j_min / MICRO:.2f} uA/cm2")
print(f"  in atomic units: V {v_min * const.e / hartree:.4f}, "
      f"j {j_min * 1e4 / j_atomic:.3e}")
print(f"steepest fall of V with j, coarse differences: {steepest:.1f} Mohm cm2")
print("profile at minimum: x (cm), E (V/cm), electron share, potential (V):")
for position in (0.0, 0.3, 0.6, 0.9, 1.5, 2.1, 3.0):
    i = int(round(position / GAP * STEPS))
    print(f"  {x[i]:.2f} {e[i]:9.2f} {y[i]:.5f} {potential[i]:8.2f}")
print(f"similarity at 1 uA/cm2, 1 Torr: {sim_volts[1]:.3f} V; at 2 Torr, "
      f"half gap: 4j {sim_volts[2]:.3f} V, 2j {sim_volts[3]:.3f} V")
print("neglected effects at the minimum, from rough inputs:")
print(f"  bent ion speed: low-field mobility*p {MU_ION_LOW:.0f} "
      f"Torr cm2/(V s), bend {BEND:.0f} V/(cm Torr)")
print(f"  bent ion speed: minimum {v_bent:.1f} V at {j_bent / MICRO:.2f} uA/cm2")
print(f"  ionization energy {ION_EV} eV: energy-gain length / field length, "
      f"largest {nonlocal_ratio:.2f}")
print(f"  electron temperature {TE_EV} eV: diffusion / drift, "
      f"largest {diffusion_ratio:.2f}")
print(f"  attachment {ETA} 1/(cm Torr): / ionization at lowest field "
      f"{ETA * P / alpha[low]:.1f}")
print(f"  field where attachment equals ionization {balance_field:.1f} V/cm, "
      f"lowest field {e[low]:.1f} V/cm")
print(f"  recombination {RECOMB:.0e} cm3/s: / ionization at lowest field "
      f"{recomb_ratio:.1e}")
print(f"  heat conductivity {KAPPA:.1e} W/(cm K): gas heating at most "
      f"{heating:.1f} K")
print(f"  share of gap with E/p below 500 V/(cm Torr) {np.mean(e / P < 500):.2f}")
print("no test failed")
```

Printed output:

```
pressure 1.0 Torr, gap 3.0 cm, secondary yield 0.01
A 20 1/(cm Torr), B 466 V/(cm Torr)
mobility*p: ion 250, electron 300000 Torr cm2/(V s)
mobility ratio m 8.333e-04, ln(1+1/gamma) 4.6151
shortest gap with a solution 0.2308 cm
pL at Paschen minimum 0.627 Torr cm
pL where first departure changes sign 1.705 Torr cm
variance factor W 0.05897
gap 3.0 cm: breakdown 545.03 V, (V-Vb)/j^2 marched -153.0919, formula -153.0923 V/(uA/cm2)^2
gap 1.0 cm: breakdown 317.79 V, (V-Vb)/j^2 marched 1.0006, formula 1.0006 V/(uA/cm2)^2
j (uA/cm2), V (V), cathode field (V/cm), lowest field (V/cm):
     0.0100    545.01     185.0   179.23
     0.0316    544.88     192.0   174.05
     0.1000    543.74     212.1   158.81
     0.3162    535.95     260.0   123.80
     1.0000    510.07     344.9    83.88
     3.1623    475.42     477.8    60.83
    10.0000    454.39     690.0    50.12
    31.6228    463.39    1040.0    44.14
   100.0000    514.88    1633.0    39.01
   316.2278    630.95    2657.8    34.64
final bracket, largest width: anode electron share 7.6e-08, relative voltage 2.9e-07
largest relative voltage gap between methods 1.2e-07
minimum of curve: 453.33 V at 13.39 uA/cm2
  in atomic units: V 16.6595, j 5.663e-20
steepest fall of V with j, coarse differences: 43.3 Mohm cm2
profile at minimum: x (cm), E (V/cm), electron share, potential (V):
  0.00    762.63 0.00990     0.00
  0.30    490.57 0.17150   189.83
  0.60    209.14 0.76447   292.18
  0.90     97.90 0.97241   334.37
  1.50     57.97 0.99676   377.48
  2.10     49.54 0.99865   409.19
  3.00     50.90 1.00000   453.33
similarity at 1 uA/cm2, 1 Torr: 510.066 V; at 2 Torr, half gap: 4j 510.066 V, 2j 528.017 V
neglected effects at the minimum, from rough inputs:
  bent ion speed: low-field mobility*p 800 Torr cm2/(V s), bend 65 V/(cm Torr)
  bent ion speed: minimum 466.9 V at 14.03 uA/cm2
  ionization energy 13.8 eV: energy-gain length / field length, largest 0.26
  electron temperature 3.0 eV: diffusion / drift, largest 0.08
  attachment 0.01 1/(cm Torr): / ionization at lowest field 7.6
  field where attachment equals ionization 61.3 V/cm, lowest field 48.4 V/cm
  recombination 1e-07 cm3/s: / ionization at lowest field 3.0e-05
  heat conductivity 1.7e-04 W/(cm K): gas heating at most 26.8 K
  share of gap with E/p below 500 V/(cm Torr) 0.90
no test failed
```
